# The leading high-temperature quantum correction to the harmonic heat capacity: a numerical check

```python
# Result under test: the harmonic heat capacity at high temperature is
#   C = k [ 3N - (hbar/kT)^2 Tr D / 12 ] + r,
#   0 <= r <= k (hbar/kT)^4 Tr D^2 / 240,
# where D is the force-constant matrix divided by sqrt(m_i m_j).
# Tr D needs only the stiffness felt by each atom when it alone is moved.
# Symbols: k Boltzmann constant, T temperature, N number of atoms, m mass,
# x = (phonon energy)/(kT). Test crystal: fluorite-type HfO2 with springs.
# Lengths in angstrom, stiffness in eV/angstrom^2, masses in u, phonon
# energies in meV; heat capacities per mole of HfO2 formula units.
import numpy as np
from scipy import constants as sc

GAS = sc.R
KB = sc.k / sc.e * 1e3                                   # meV/K
# (hbar omega)^2 in meV^2 for a stiffness/mass ratio of 1 eV/(angstrom^2 u)
UNIT2 = (sc.hbar / sc.e * 1e3) ** 2 * sc.e * 1e20 / sc.atomic_mass
A = 5.1
MASS = np.array([178.5, 16.0, 16.0])
CELL = A / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
TAU = A * np.array([[0, 0, 0], [0.25] * 3, [0.75] * 3])
LENGTH = {"HfO": A * np.sqrt(3) / 4, "OO": A / 2, "HfHf": A / np.sqrt(2)}
SPRINGS = {"HfO": 7.5, "OO": 1.0, "HfHf": 1.0}
steps = np.arange(-7, 8)
INDEX = np.array(np.meshgrid(steps, steps, steps)).reshape(3, -1).T


def kind(i, j):
    if i == 0 and j == 0:
        return "HfHf"
    return "HfO" if i == 0 or j == 0 else "OO"


def pair_vectors(i, j):
    d = INDEX @ CELL + TAU[j] - TAU[i]
    return d, np.linalg.norm(d, axis=1)


# every spring that starts on an atom of the home cell
BONDS = []
for i in range(3):
    for j in range(3):
        d, r = pair_vectors(i, j)
        for n in np.where(abs(r - LENGTH[kind(i, j)]) < 1e-6)[0]:
            BONDS.append((i, j, INDEX[n], d[n]))


def mode_heat(x):
    return (x / 2 / np.sinh(x / 2)) ** 2


def phonons_squared(springs, q_fractions):
    dyn = np.zeros((len(q_fractions), 9, 9), complex)
    for i, j, cell_index, d in BONDS:
        block = springs[kind(i, j)] * np.outer(d, d) / (d @ d)
        phase = np.exp(2j * np.pi * (q_fractions @ cell_index))
        si, sj = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        dyn[:, si, si] += block / MASS[i]
        dyn[:, si, sj] -= (phase[:, None, None] * block
                           / np.sqrt(MASS[i] * MASS[j]))
    return np.linalg.eigvalsh(dyn) * UNIT2


def moved_atom_stiffness(springs, h=1e-3):
    """Sum over x, y, z of the energy curvature when one atom alone moves."""
    result = np.zeros(3)
    for i in range(3):
        d = np.array([b[3] for b in BONDS if b[0] == i])
        k = np.array([springs[kind(b[0], b[1])] for b in BONDS if b[0] == i])
        rest = np.linalg.norm(d, axis=1)
        for u in np.vstack([np.eye(3), -np.eye(3)]) * h:
            stretch = np.linalg.norm(d - u, axis=1) - rest
            result[i] += np.sum(0.5 * k * stretch ** 2) / h ** 2
    return result


def heat(w2, T):
    return GAS * np.mean(np.sum(mode_heat(np.sqrt(w2) / (KB * T)), axis=1))


# --- one oscillator: level sum, pole expansion and two-sided bound
for x in (0.5, 2.0, 7.0):
    n = np.arange(400)
    p = np.exp(-n * x)
    p /= p.sum()
    variance = p @ n ** 2 - (p @ n) ** 2
    assert abs(x ** 2 * variance - mode_heat(x)) < 1e-10
    # tail of the truncated sum is of order 1e-6
    u = x ** 2 / (4 * np.pi ** 2 * np.arange(1.0, 1e6) ** 2)
    poles = 1 + 2 * np.sum(u * (u - 1) / (1 + u) ** 2)
    assert abs(poles - mode_heat(x)) < 1e-5
x = np.linspace(0.1, 40, 4000)
excess = mode_heat(x) - 1 + x ** 2 / 12
assert np.all(excess > 0) and np.all(excess < x ** 4 / 240)

# --- crystal: trace from single-atom moves against diagonalized phonons
g = (np.arange(12) + 0.5) / 12
MESH = np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
w2 = phonons_squared(SPRINGS, MESH)
assert w2.min() > 0
stiff = moved_atom_stiffness(SPRINGS)
trace = np.sum(stiff / MASS) * UNIT2
trace_phonons = np.mean(w2.sum(axis=1))
assert abs(trace / trace_phonons - 1) < 1e-6
trace_gamma = phonons_squared(SPRINGS, np.zeros((1, 3))).sum()
assert abs(trace_gamma / trace - 1) > 1e-3    # one q point is not enough
T0 = np.sqrt(trace / 108) / KB


def leading(T):
    return GAS * (9 - trace / (12 * (KB * T) ** 2))


# --- second moment in real space, with optional long-range dipole forces
CHARGE, EPS = np.array([5.0, -2.5, -2.5]), 5.0
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10        # eV angstrom


def second_moment(springs, charge):
    total, largest_dipole_self = 0.0, 0.0
    for i in range(3):
        self_block, dipole_self = np.zeros((3, 3)), np.zeros((3, 3))
        for j in range(3):
            d, r = pair_vectors(i, j)
            keep = (r > 1e-6) & (r < 15.0)
            d, r = d[keep], r[keep]
            unit = d / r[:, None]
            proj = unit[:, :, None] * unit[:, None, :]
            k = springs[kind(i, j)] * (abs(r - LENGTH[kind(i, j)]) < 1e-6)
            spring = -k[:, None, None] * proj
            strength = COULOMB * charge[i] * charge[j] / EPS / r ** 3
            dipole = strength[:, None, None] * (np.eye(3) - 3 * proj)
            self_block -= spring.sum(axis=0)
            dipole_self -= dipole.sum(axis=0)
            total += np.sum((spring + dipole) ** 2) / (MASS[i] * MASS[j])
        total += np.sum((self_block + dipole_self) ** 2) / MASS[i] ** 2
        largest_dipole_self = max(largest_dipole_self, abs(dipole_self).max())
    return total * UNIT2 ** 2, largest_dipole_self


moment2, _ = second_moment(SPRINGS, np.zeros(3))
assert abs(moment2 / np.mean(np.sum(w2 ** 2, axis=1)) - 1) < 1e-8
moment2_dipole, dipole_self = second_moment(SPRINGS, CHARGE)
assert dipole_self < 1e-8                     # leading term is untouched


def bound(T, m2=moment2):
    return GAS * m2 / (240 * (KB * T) ** 4)


TEMPS = (300, 400, 600, 800, 1000)
for T in TEMPS:
    assert 0 < heat(w2, T) - leading(T) < bound(T)
assert abs((heat(w2, 3000) - leading(3000)) / bound(3000) - 1) < 0.01

# --- second crystal: same trace, different springs and spectrum
unit_OO = moved_atom_stiffness({"HfO": 0, "OO": 1, "HfHf": 0}) @ (1 / MASS)
unit_HfO = moved_atom_stiffness({"HfO": 1, "OO": 0, "HfHf": 0}) @ (1 / MASS)
other = dict(SPRINGS, OO=2.5)
other["HfO"] -= (other["OO"] - SPRINGS["OO"]) * unit_OO / unit_HfO
w2_other = phonons_squared(other, MESH)
assert w2_other.min() > 0
assert abs(np.mean(w2_other.sum(axis=1)) / trace - 1) < 1e-6
top, top_other = np.sqrt(w2.max()), np.sqrt(w2_other.max())
assert abs(top - top_other) > 2


def gap(T):
    return heat(w2_other, T) - heat(w2, T)


assert abs(gap(1600) / gap(3200) / 16 - 1) < 0.05

# --- sizes of neglected effects at the anneal temperature
T = 800.0
correction = 9 * GAS - leading(T)
molar_volume = A ** 3 / 4 * 1e-24 * sc.N_A                # cm^3/mol
ALPHA, BULK = 1.8e-5, 200.0                               # 1/K, GPa
cp_minus_cv = ALPHA ** 2 * BULK * 1e9 * molar_volume * 1e-6 * T
gruneisen = ALPHA * BULK * 1e9 * molar_volume * 1e-6 / heat(w2, T)
softening = -2 * gruneisen * ALPHA * (T - 300)
QUARTIC = 10.0                                            # eV/angstrom^4
s = np.linspace(-1.5, 1.5, 20001)
kT = KB * T / 1e3


def classical_potential_heat(lam):
    v = 0.5 * stiff[1] / 3 * s ** 2 + lam * s ** 4
    p = np.exp(-v / kT)
    p /= p.sum()
    return (p @ v ** 2 - (p @ v) ** 2) / kT ** 2


assert abs(classical_potential_heat(0.0) - 0.5) < 1e-8
anharmonic = 6 * GAS * (classical_potential_heat(QUARTIC) - 0.5)
# ideal (001) film: keep only springs whose far end lies inside the film
LAYERS = 40
film_trace = 0.0
for layer in range(LAYERS):
    for i, j, _, d in BONDS:
        z = (layer + (0.0 if i == 0 else 0.5)) * A / 2
        if -1e-6 < z + d[2] < (LAYERS - 0.5) * A / 2 + 1e-6:
            film_trace += SPRINGS[kind(i, j)] / MASS[i] / LAYERS
surface_change = film_trace * UNIT2 / trace - 1
assert -0.1 < surface_change < 0
thickness = LAYERS * A / 20                               # nm
volumetric = leading(T) / molar_volume

print(f"lattice constant: {A:.2f} angstrom")
print(f"masses Hf, O: {MASS[0]:.1f}, {MASS[1]:.1f} u")
for name, value in SPRINGS.items():
    print(f"spring {name}: {value:.2f} eV/angstrom^2")
print(f"(hbar omega)^2 per eV/(angstrom^2 u): {UNIT2:.2f} meV^2")
for i, name in ((0, "Hf"), (1, "O")):
    print(f"{name} moved alone, stiffness per axis: "
          f"{stiff[i] / 3:.3f} eV/angstrom^2")
    print(f"{name} moved alone, quantum energy: "
          f"{np.sqrt(stiff[i] / 3 / MASS[i] * UNIT2):.2f} meV")
print(f"hbar^2 Tr D per cell, single-atom moves: {trace:.1f} meV^2")
print(f"hbar^2 Tr D per cell, phonon mesh: {trace_phonons:.1f} meV^2")
print(f"hbar^2 Tr D at zone centre only: {trace_gamma:.1f} meV^2")
oxygen = 2 * stiff[1] / MASS[1] * UNIT2 / trace
print(f"oxygen share of the trace: {100 * oxygen:.1f} %")
print(f"hbar^4 Tr D^2 per cell: {moment2:.4e} meV^4")
print(f"highest phonon energy on mesh: {top:.2f} meV")
print(f"T0: {T0:.1f} K")
print(f"classical limit 9R: {9 * GAS:.3f} J/(mol K)")
for t in TEMPS:
    print(f"{t} K: full {heat(w2, t):.3f}, leading {leading(t):.3f}, "
          f"error bound {bound(t):.3f} J/(mol K)")
print(f"second crystal springs HfO, OO, HfHf: {other['HfO']:.3f}, "
      f"{other['OO']:.2f}, {other['HfHf']:.2f} eV/angstrom^2")
print(f"second crystal highest phonon energy: {top_other:.2f} meV")
for t in (100, 300, 800):
    print(f"{t} K: second minus first crystal: {gap(t):.4f} J/(mol K)")
print(f"leading quantum reduction at 800 K: {correction:.3f} J/(mol K)")
print(f"same, relative to 9R: {100 * correction / (9 * GAS):.2f} %")
print(f"molar volume: {molar_volume:.2f} cm^3/mol")
print(f"leading C at 800 K by volume: {volumetric:.3f} J/(cm^3 K)")
print(f"film thickness: {thickness:.1f} nm")
print(f"film C at 800 K by area: {volumetric * thickness * 0.1:.3f} "
      "uJ/(cm^2 K)")
print("Neglected effects at 800 K:")
print(f"full harmonic minus leading: {heat(w2, T) - leading(T):.3f} J/(mol K)")
print(f"effective charges Hf, O: {CHARGE[0]:.1f}, {CHARGE[1]:.1f} e")
print(f"electronic permittivity: {EPS:.1f} (relative)")
print("dipole forces, change of next term: "
      f"{bound(T, moment2_dipole) - bound(T):.3f} J/(mol K)")
print(f"volume expansion coefficient: {ALPHA:.1e} 1/K")
print(f"bulk modulus: {BULK:.0f} GPa")
print(f"Cp - Cv: {cp_minus_cv:.3f} J/(mol K)")
print(f"Grueneisen parameter: {gruneisen:.2f} (no unit)")
print(f"trace change by expansion from 300 K: {100 * softening:.2f} %")
print(f"quartic coefficient for O: {QUARTIC:.1f} eV/angstrom^4")
print(f"quartic change of C: {anharmonic:.3f} J/(mol K)")
print(f"trace change by film surfaces: {100 * surface_change:.2f} %")
print("all tests passed")
```

It prints:

```
lattice constant: 5.10 angstrom
masses Hf, O: 178.5, 16.0 u
spring HfO: 7.50 eV/angstrom^2
spring OO: 1.00 eV/angstrom^2
spring HfHf: 1.00 eV/angstrom^2
(hbar omega)^2 per eV/(angstrom^2 u): 4180.16 meV^2
Hf moved alone, stiffness per axis: 24.000 eV/angstrom^2
Hf moved alone, quantum energy: 23.71 meV
O moved alone, stiffness per axis: 12.000 eV/angstrom^2
O moved alone, quantum energy: 55.99 meV
hbar^2 Tr D per cell, single-atom moves: 20496.8 meV^2
hbar^2 Tr D per cell, phonon mesh: 20496.8 meV^2
hbar^2 Tr D at zone centre only: 20215.8 meV^2
oxygen share of the trace: 91.8 %
hbar^4 Tr D^2 per cell: 6.6254e+07 meV^4
highest phonon energy on mesh: 63.30 meV
T0: 159.9 K
classical limit 9R: 74.830 J/(mol K)
300 K: full 57.846, leading 53.581, error bound 5.139 J/(mol K)
400 K: full 64.336, leading 62.877, error bound 1.626 J/(mol K)
600 K: full 69.823, leading 69.518, error bound 0.321 J/(mol K)
800 K: full 71.941, leading 71.842, error bound 0.102 J/(mol K)
1000 K: full 72.959, leading 72.918, error bound 0.042 J/(mol K)
second crystal springs HfO, OO, HfHf: 5.435, 2.50, 1.00 eV/angstrom^2
second crystal highest phonon energy: 68.17 meV
100 K: second minus first crystal: 0.2363 J/(mol K)
300 K: second minus first crystal: 0.1633 J/(mol K)
800 K: second minus first crystal: 0.0053 J/(mol K)
leading quantum reduction at 800 K: 2.988 J/(mol K)
same, relative to 9R: 3.99 %
molar volume: 19.97 cm^3/mol
leading C at 800 K by volume: 3.597 J/(cm^3 K)
film thickness: 10.2 nm
film C at 800 K by area: 3.669 uJ/(cm^2 K)
Neglected effects at 800 K:
full harmonic minus leading: 0.099 J/(mol K)
effective charges Hf, O: 5.0, -2.5 e
electronic permittivity: 5.0 (relative)
dipole forces, change of next term: 0.014 J/(mol K)
volume expansion coefficient: 1.8e-05 1/K
bulk modulus: 200 GPa
Cp - Cv: 1.035 J/(mol K)
Grueneisen parameter: 1.00 (no unit)
trace change by expansion from 300 K: -1.80 %
quartic coefficient for O: 10.0 eV/angstrom^4
quartic change of C: -1.179 J/(mol K)
trace change by film surfaces: -1.19 %
all tests passed
```
